# Gaussian phonon width of a core line in a polar crystal: verification in Python

```python
"""
Phonon width of a core line in the independent boson model.

Result under test: a localized core hole coupled linearly to phonons of
energy hbar*omega gives a binding-energy distribution of exact variance
    S (hbar omega)^2 coth(hbar omega / 2kT),
with a Gaussian envelope when S coth(hbar omega / 2kT) is large.

S     : sum of |M_q|^2/(hbar omega)^2, M_q = hole-phonon coupling energy
n     : thermal phonon occupation
E_rel : lattice relaxation energy, S hbar omega
Energies in the model tests are in units of a reference phonon energy and
are measured from the vertical binding energy. The example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import sici
from scipy.stats import poisson

FWHM_PER_SIGMA = 2 * np.sqrt(2 * np.log(2))


def occupation(energy, kT):
    return 1 / np.expm1(energy / kT)


def lines_by_diagonalization(energies, couplings, kT, size):
    """All transition energies and weights, from the golden rule."""
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    number = np.diag(np.arange(size, dtype=float))
    h_initial = np.zeros((1, 1))
    h_coupling = np.zeros((1, 1), dtype=complex)
    for w, m in zip(energies, couplings):
        one_old, one_new = np.eye(len(h_initial)), np.eye(size)
        v = m * lower + np.conj(m) * lower.T
        h_initial = np.kron(h_initial, one_new) + np.kron(one_old, w * number)
        h_coupling = np.kron(h_coupling, one_new) + np.kron(one_old, v)
    e_initial = np.diag(h_initial)
    p_initial = np.exp(-e_initial / kT)
    p_initial /= p_initial.sum()
    e_final, states = np.linalg.eigh(h_initial + h_coupling)
    weights = np.abs(states.T) ** 2 * p_initial[None, :]
    shifts = e_final[:, None] - e_initial[None, :]
    return shifts.ravel(), weights.ravel(), e_final[0]


def phonon_comb(S, n):
    """Net phonon numbers and weights: difference of two Poisson numbers."""
    up, down = S * (n + 1), S * n
    k_up = int(up + 12 * np.sqrt(up) + 30)
    k_down = int(down + 12 * np.sqrt(down) + 30)
    w_up = poisson.pmf(np.arange(k_up + 1), up)
    w_down = poisson.pmf(np.arange(k_down + 1), down)
    return np.arange(-k_down, k_up + 1), np.convolve(w_up, w_down[::-1])


def gaussian_deviation(S, n):
    """Largest |comb weight - Gaussian| divided by the Gaussian peak."""
    m, w = phonon_comb(S, n)
    variance = S * (2 * n + 1)
    peak = 1 / np.sqrt(2 * np.pi * variance)
    return np.max(np.abs(w / peak - np.exp(-(m - S) ** 2 / (2 * variance))))


# Thermal normally ordered averages, by explicit sum over number states
kT_test = 1.3
n_test = occupation(1.0, kT_test)
levels = np.arange(400, dtype=float)
boltzmann = np.exp(-levels / kT_test)
boltzmann /= boltzmann.sum()
falling, factorial = np.ones_like(levels), 1.0
for k in range(1, 6):
    falling = falling * (levels - k + 1)
    factorial *= k
    assert np.isclose(boltzmann @ falling, factorial * n_test**k, rtol=1e-9)

# Exact diagonalization against cumulants and characteristic function
cases = [
    ([1.0], [1.5], [0.0], 1.0, 120),
    ([1.0], [2.0], [0.4], 5.0, 300),
    ([1.0, 0.6], [0.5, 0.7], [0.3, 1.1], 0.4, 30),
]
variance_report = []
for energies, strengths, phases, kT, size in cases:
    w, s = np.array(energies), np.array(strengths)
    M = np.sqrt(s) * w * np.exp(1j * np.array(phases))
    x, p, lowest = lines_by_diagonalization(w, M, kT, size)
    n = occupation(w, kT)
    assert abs(lowest + np.sum(s * w)) < 1e-8
    mean = p @ x
    c2, c3, c4 = [p @ (x - mean) ** k for k in (2, 3, 4)]
    variance = np.sum(s * w**2 / np.tanh(w / (2 * kT)))
    assert abs(mean) < 1e-8
    assert np.isclose(c2, variance, rtol=1e-8)
    assert np.isclose(c3, np.sum(s * w**3), rtol=1e-7)
    assert np.isclose(c4 - 3 * c2**2, np.sum(s * w**4 * (2 * n + 1)), rtol=1e-6)
    for t in (0.4, 1.7, 3.0):
        chi = p @ np.exp(-1j * x * t)
        emit = (n + 1) * (np.exp(-1j * w * t) - 1)
        absorb = n * (np.exp(1j * w * t) - 1)
        formula = np.exp(np.sum(1j * s * w * t + s * (emit + absorb)))
        assert abs(chi - formula) < 1e-6
    variance_report.append((c2, variance))
    if size == 120:
        m, comb = phonon_comb(s[0], n[0])
        for j in range(-5, 16):
            direct = p[np.abs(x + s[0] - j) < 0.01].sum()
            assert abs(direct - comb[m == j][0]) < 1e-8
    if kT == 5.0:
        classical_ratio = c2 / (2 * np.sum(s * w) * kT)
        assert abs(classical_ratio - 1) < 0.005

# Approach to the Gaussian, and its failure at weak coupling
dev_200, dev_800 = gaussian_deviation(200, 0), gaussian_deviation(800, 0)
z = np.linspace(-5, 5, 20001)
hermite_factor = np.max(np.abs((z**3 - 3 * z) * np.exp(-z**2 / 2))) / 6
assert abs(dev_200 / dev_800 - 2) < 0.1
# The next term of the expansion is about one percent at S = 800
assert np.isclose(dev_800, hermite_factor / np.sqrt(800), rtol=0.03)
weak_cold = gaussian_deviation(0.5, 0)
weak_hot = gaussian_deviation(0.5, occupation(1.0, 50.0))
assert weak_cold > 0.2 and weak_hot < 0.01

# Ripple of a uniform comb after broadening with FWHM = line spacing
sigma_g = 1 / FWHM_PER_SIGMA
position = np.linspace(0, 1, 1001)
teeth = np.arange(-20, 21)
smooth = np.exp(-(position[:, None] - teeth) ** 2 / (2 * sigma_g**2)).sum(axis=1)
ripple = (smooth.max() - smooth.min()) / (smooth.max() + smooth.min())
assert np.isclose(ripple, 2 * np.exp(-2 * np.pi**2 * sigma_g**2), rtol=1e-3)

# Example: rocksalt-type model crystal, SI units
meV = 1e-3 * const.e
lattice_constant = 0.6e-9
eps_inf, eps_static = 2.5, 5.0
phonon = 25 * meV
cell_volume = lattice_constant**3 / 4
q_debye = (6 * np.pi**2 / cell_volume) ** (1 / 3)
screening = 1 / eps_inf - 1 / eps_static
E_rel = const.e**2 * q_debye * screening / (4 * np.pi**2 * const.epsilon_0)
S = E_rel / phonon

# Independent relaxation energy: real-space field energy of the same charge,
# with electronic screening minus full static screening
u = np.linspace(1e-3, 400 * np.pi, 800001)
enclosed = 2 / np.pi * (sici(u)[0] - np.sin(u))
radial = simpson(enclosed**2 / u**2, x=u)
radial += (1 + 2 / np.pi**2) / u[-1]  # non-oscillating part of the far field
E_field = const.e**2 * screening * q_debye * radial / (8 * np.pi * const.epsilon_0)
assert np.isclose(E_field, E_rel, rtol=1e-5)

print("TESTS (energies in units of the reference phonon energy)")
for label, (direct, formula) in zip(
        ("one mode, S=1.5, kT=1", "one mode, S=2, kT=5", "two modes, kT=0.4"),
        variance_report):
    print(f"variance, {label}: lines {direct:.6f}, formula {formula:.6f}")
print(f"variance / (2 E_rel kT) at kT=5: {classical_ratio:.5f}")
print(f"max deviation / skewness, Gaussian limit: {hermite_factor:.4f}")
print(f"deviation from Gaussian, S=200, T=0: {100*dev_200:.3f} % of peak")
print(f"deviation from Gaussian, S=800, T=0: {100*dev_800:.3f} % of peak")
print(f"deviation from Gaussian, S=0.5, T=0: {100*weak_cold:.1f} % of peak")
print(f"deviation from Gaussian, S=0.5, kT=50: {100*weak_hot:.2f} % of peak")
print(f"ripple for broadening FWHM = spacing: {100*ripple:.2f} % of mean")

print("EXAMPLE")
print(f"lattice constant: {lattice_constant*1e9:.2f} nm")
print(f"primitive cell volume: {cell_volume*1e27:.4f} nm^3")
print(f"eps_inf: {eps_inf:.1f}, eps_static: {eps_static:.1f} (no unit)")
print(f"1/eps_inf - 1/eps_static: {screening:.3f} (no unit)")
print(f"phonon energy: {phonon/meV:.1f} meV")
print(f"Debye wave number: {q_debye*1e-9:.3f} nm^-1")
print(f"relaxation energy, formula: {E_rel/meV:.2f} meV")
print(f"relaxation energy, field integral: {E_field/meV:.2f} meV")
print(f"S: {S:.3f} (no unit)")
print(f"temperature hbar omega/2k: {phonon/(2*const.k):.1f} K")
sigma_zero = np.sqrt(S) * phonon
print(f"T=0: sigma {sigma_zero/meV:.2f} meV, "
      f"FWHM {FWHM_PER_SIGMA*sigma_zero/meV:.2f} meV")
for T in (10, 80, 300, 600):
    coth = 1 / np.tanh(phonon / (2 * const.k * T))
    sigma = phonon * np.sqrt(S * coth)
    deviation = gaussian_deviation(S, occupation(phonon, const.k * T))
    print(f"T={T} K: coth {coth:.4f}, sigma {sigma/meV:.2f} meV")
    print(f"  FWHM {FWHM_PER_SIGMA*sigma/meV:.2f} meV, "
          f"deviation {100*deviation:.2f} % of peak")

# Room-temperature line built from its comb and then broadened
T = 300
kT = const.k * T
n = occupation(phonon, kT)
coth = 1 / np.tanh(phonon / (2 * kT))
sigma = phonon * np.sqrt(S * coth)
instrument_fwhm = 50 * meV
instrument_sigma = instrument_fwhm / FWHM_PER_SIGMA
m, comb = phonon_comb(S, n)
line_energy = (m - S) * phonon


def intensity(energy):
    return comb @ np.exp(-(energy - line_energy) ** 2 / (2 * instrument_sigma**2))


grid = np.linspace(-sigma, sigma, 4001)
half = max(intensity(energy) for energy in grid) / 2
left = brentq(lambda y: intensity(y * meV) - half, -4 * sigma / meV, 0)
right = brentq(lambda y: intensity(y * meV) - half, 0, 4 * sigma / meV)
fwhm_line = right - left
fwhm_formula = np.hypot(FWHM_PER_SIGMA * sigma, instrument_fwhm) / meV
assert np.isclose(fwhm_line, fwhm_formula, rtol=0.005)

print("DETAILS AT 300 K")
print(f"kT: {kT/meV:.3f} meV")
print(f"phonon occupation n: {n:.4f} (no unit)")
print(f"mean phonons emitted S(n+1): {S*(n+1):.2f} (no unit)")
print(f"mean phonons absorbed S n: {S*n:.2f} (no unit)")
print(f"variance: {(sigma/meV)**2:.1f} meV^2")
print(f"skewness: {1/np.sqrt(S*coth**3):.4f} (no unit)")
print(f"excess kurtosis: {1/(S*coth):.4f} (no unit)")
classical_fwhm = FWHM_PER_SIGMA * np.sqrt(2 * E_rel * kT)
print(f"classical FWHM from 2 E_rel kT: {classical_fwhm/meV:.2f} meV")
print(f"instrument FWHM: {instrument_fwhm/meV:.1f} meV")
print(f"total FWHM measured on broadened comb: {fwhm_line:.2f} meV")
print(f"total FWHM from summed variances: {fwhm_formula:.2f} meV")
print(f"main result, phonon FWHM: {FWHM_PER_SIGMA*sigma/const.e:.4f} eV")
print(f"main result, phonon FWHM: {FWHM_PER_SIGMA*sigma:.4e} J")
print("success")
```

It prints:

```
TESTS (energies in units of the reference phonon energy)
variance, one mode, S=1.5, kT=1: lines 3.245930, formula 3.245930
variance, one mode, S=2, kT=5: lines 20.066622, formula 20.066622
variance, two modes, kT=0.4: lines 0.986183, formula 0.986183
variance / (2 E_rel kT) at kT=5: 1.00333
max deviation / skewness, Gaussian limit: 0.2300
deviation from Gaussian, S=200, T=0: 1.654 % of peak
deviation from Gaussian, S=800, T=0: 0.820 % of peak
deviation from Gaussian, S=0.5, T=0: 29.6 % of peak
deviation from Gaussian, S=0.5, kT=50: 0.25 % of peak
ripple for broadening FWHM = spacing: 5.69 % of mean
EXAMPLE
lattice constant: 0.60 nm
primitive cell volume: 0.0540 nm^3
eps_inf: 2.5, eps_static: 5.0 (no unit)
1/eps_inf - 1/eps_static: 0.200 (no unit)
phonon energy: 25.0 meV
Debye wave number: 10.312 nm^-1
relaxation energy, formula: 945.33 meV
relaxation energy, field integral: 945.33 meV
S: 37.813 (no unit)
temperature hbar omega/2k: 145.1 K
T=0: sigma 153.73 meV, FWHM 362.01 meV
T=10 K: coth 1.0000, sigma 153.73 meV
  FWHM 362.01 meV, deviation 3.90 % of peak
T=80 K: coth 1.0547, sigma 157.88 meV
  FWHM 371.77 meV, deviation 3.60 % of peak
T=300 K: coth 2.2269, sigma 229.41 meV
  FWHM 540.22 meV, deviation 1.15 % of peak
T=600 K: coth 4.2166, sigma 315.68 meV
  FWHM 743.36 meV, deviation 0.44 % of peak
DETAILS AT 300 K
kT: 25.852 meV
phonon occupation n: 0.6134 (no unit)
mean phonons emitted S(n+1): 61.01 (no unit)
mean phonons absorbed S n: 23.20 (no unit)
variance: 52628.4 meV^2
skewness: 0.0489 (no unit)
excess kurtosis: 0.0119 (no unit)
classical FWHM from 2 E_rel kT: 520.61 meV
instrument FWHM: 50.0 meV
total FWHM measured on broadened comb: 541.52 meV
total FWHM from summed variances: 542.53 meV
main result, phonon FWHM: 0.5402 eV
main result, phonon FWHM: 8.6552e-20 J
success
```
